\section*{Two-level Hall analysis of nitrogen donors in 6H-SiC}

\section*{The question}

Nitrogen in 6H-SiC replaces carbon on three inequivalent sites: one hexagonal site $h$ and two quasi-cubic sites $k_1$ and $k_2$. Each gives a donor level. An n-type layer contains
\[
N_h=N_{k1}=N_{k2}=N=1\times10^{16}\ \mathrm{cm^{-3}},\qquad
N_A=2\times10^{15}\ \mathrm{cm^{-3}},
\]
where $N_A$ is the density of compensating acceptors, all filled. The ionization energies, measured down from the conduction band edge, are $E_h=81$, $E_{k1}=138$ and $E_{k2}=142$ meV. The band is modelled by $M=3$ parabolic valleys with density-of-states mass $m=0.70\,m_e$ each, so that $N_c(300\ \mathrm K)=4.41\times10^{19}\ \mathrm{cm^{-3}}$. The energies and the mass are rough typical values.

The ``Hall data'' are synthetic: electron densities $n(T)$ computed from this three-level model at 40 temperatures, equally spaced in $\ln T$ from 70 to 700 K. Until part (f) the Hall factor is one and each neutral donor has degeneracy $g=2$.

\begin{enumerate}
\item[(a)] Derive the equation for $n(T)$, show that it has one solution, and find its low- and high-temperature limits.
\item[(b)] Replace $k_1$ and $k_2$ by one level at their mean energy. Find the leading error in the donor charge and in $n$, and evaluate it at 200 K.
\item[(c)] Fit the data by two levels with free densities and energies and a free $N_A$. What density ratio results, and is one level enough?
\item[(d)] How well is the ratio determined with 1\,\% random scatter in $n$? What happens if the data start at 200 K?
\item[(e)] Does the fitted ratio prove that all three sites are equally populated? How close must $k_1$ and $k_2$ lie?
\item[(f)] Which neglected effects matter for a real layer, and by how much?
\end{enumerate}

\section*{(a) Neutrality and its limits}

Let $\mu$ be the Fermi level measured from the band edge. A donor is either empty, with weight 1, or holds one electron of either spin, with weight $e^{(\mu+E_i)/kT}$ for each spin. Double occupation is excluded by the repulsion of the electrons. The ionized fraction is therefore
\[
f_i=\frac{1}{1+g\,e^{(\mu+E_i)/kT}},\qquad g=2 .
\]
For a nondegenerate band,
\[
n=N_c\,e^{\mu/kT},\qquad N_c=2M\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.
\]
Eliminating $\mu$ gives
\begin{equation}
f_i=\frac{1}{1+b_i n},\qquad b_i=\frac{g}{N_c}e^{E_i/kT}.
\label{f}
\end{equation}
Negative charge (electrons and filled acceptors) balances positive charge (ionized donors):
\begin{equation}
n+N_A=\sum_i N_i f_i(n).
\label{neutral}
\end{equation}
The left side rises with $n$ and the right side falls. At $n=0$ the left side is $N_A$, smaller than $\sum_iN_i$ on the right; at large $n$ it is the larger one. There is one crossing.

Replacing the Boltzmann band density by the full Fermi integral changes $n$ by at most 0.005\,\% at seven temperatures between 70 and 700 K, so degeneracy of the band can be neglected here.

\emph{Low temperature.} The $k$ donors are neutral and $n\ll N_A$. Equation (\ref{neutral}) reduces to $N_A=N_h f_h$. From (\ref{f}), $b_hn=(1-f_h)/f_h=(N_h-N_A)/N_A$, hence
\begin{equation}
n\simeq\frac{N_c}{g}\,\frac{N_h-N_A}{N_A}\,e^{-E_h/kT}.
\label{low}
\end{equation}
At 70 K, $kT=6.03$ meV and $N_c=4.41\times10^{19}(70/300)^{3/2}=4.97\times10^{18}\ \mathrm{cm^{-3}}$. Thus
\[
n\simeq\frac{4.97\times10^{18}}{2}\times4\times e^{-13.43}
=1.46\times10^{13}\ \mathrm{cm^{-3}},
\]
against $1.451\times10^{13}$ from the full equation. The limit holds only for the coldest points: at 100 K, where $n$ is no longer small beside $N_A$, it is about 60\,\% too high.

\emph{High temperature.} All $f_i\to1$, and $n\to 3N-N_A=2.8\times10^{16}\ \mathrm{cm^{-3}}$. The full equation gives $2.79\times10^{16}$ at 700 K.

The freeze-out thus fixes $E_h$ and the ratio $N_h/N_A$, and the plateau fixes the total donor density less $N_A$. The region between them, where $n$ passes $N_A$ and then the $k$ sites ionize, supplies the remaining information.

\section*{(b) Merging the two quasi-cubic levels}

Let $\bar E=(E_{k1}+E_{k2})/2=140$ meV, $s=(E_{k2}-E_{k1})/2=2$ meV and $N_k=2N$. At fixed $n$, $b$ depends on energy through $\partial b/\partial E=b/kT$, so
\begin{align}
\frac{\partial f}{\partial E}&=-\frac{bn}{kT(1+bn)^2}=-\frac{f(1-f)}{kT},\\
\frac{\partial^2 f}{\partial E^2}&=-\frac{1-2f}{kT}\,\frac{\partial f}{\partial E}
=\frac{f(1-f)(1-2f)}{(kT)^2}.
\end{align}
Expand the two donor charges about $\bar E$. The terms linear in $s$ have opposite signs and cancel:
\[
N\left[f(\bar E+s)+f(\bar E-s)\right]
=2Nf(\bar E)+Ns^2\frac{\partial^2f}{\partial E^2}+O(s^4).
\]
With $N=N_k/2$, the charge missed by the merged level is
\begin{equation}
\Delta S=\frac{N_k}{2}\left(\frac{s}{kT}\right)^2f(1-f)(1-2f).
\label{dS}
\end{equation}
To bound the last factor put $u=1-2f$. Then $f(1-f)(1-2f)=u(1-u^2)/4$, whose largest magnitude, at $u^2=1/3$, is $1/(6\sqrt3)=0.096$. To this order the missed charge is at most $0.048\,(s/kT)^2$ of $N_k$. It vanishes when the level is full, empty or half ionized.

The electron density responds less than this charge suggests, because extra electrons neutralize some donors. Write $S=\sum_iN_if_i$ for the merged model. Linearizing $n+N_A=S(n)+\Delta S$ gives
\[
\delta n=\frac{\partial S}{\partial n}\,\delta n+\Delta S,\qquad
\frac{\partial S}{\partial n}=-\sum_i\frac{N_ib_i}{(1+b_in)^2}
=-\frac1n\sum_iN_if_i(1-f_i).
\]
Collecting the terms in $\delta n$,
\begin{equation}
\frac{\delta n}{n}=\frac{\Delta S}{n+\sum_iN_if_i(1-f_i)},
\label{damp}
\end{equation}
where $i$ runs over the $h$ level and the merged level.

At 200 K, $kT=17.2$ meV and $n=1.171\times10^{16}\ \mathrm{cm^{-3}}$. The ionized fractions are $f_h=0.903$, $f_{k1}=0.255$ and $f_{k2}=0.213$; for the merged level take the mean, 0.234. Then
\begin{align*}
\Delta S&\simeq10^{16}\left(\frac{2}{17.2}\right)^2(0.234)(0.766)(0.532)
=1.3\times10^{13}\ \mathrm{cm^{-3}},\\
\frac{\delta n}{n}&\simeq
\frac{1.3\times10^{13}}{(1.17+0.09+0.36)\times10^{16}}
\simeq0.08\,\% .
\end{align*}
Over the 40 temperatures, the largest difference between full solutions of the three-level and merged models is 0.108\,\%, at 180 K. Equation (\ref{damp}) gives 0.108\,\% there as well.

\section*{(c) The free two-level fit}

Let the fitted model have a shallow level $(N_s,E_s)$, a deep level $(N_d,E_d)$ and acceptors $N_A$. Five parameters are free; no density ratio is imposed. Minimize the sum of squared differences in $\ln n$, which gives equal weight to equal relative errors although $n$ spans three decades.

The derivatives follow from the differential of (\ref{neutral}). Moving the terms in $dn$ to the left, as in part (b), gives
\begin{equation}
\Bigl[n+\sum_iN_if_i(1-f_i)\Bigr]d\ln n
=\sum_i\Bigl[f_i\,dN_i-\frac{N_if_i(1-f_i)}{kT}\,dE_i\Bigr]-dN_A .
\label{jac}
\end{equation}
The fit to the data without scatter gives

\begin{center}
\begin{tabular}{lcc}
 & fitted & put in\\
\hline
$N_s$ ($10^{16}\ \mathrm{cm^{-3}}$) & 1.001 & 1 ($h$)\\
$N_d$ ($10^{16}\ \mathrm{cm^{-3}}$) & 1.999 & 2 ($k_1+k_2$)\\
$E_s$ (meV) & 81.0 & 81\\
$E_d$ (meV) & 140.0 & 138 and 142\\
$N_A$ ($10^{15}\ \mathrm{cm^{-3}}$) & 1.996 & 2\\
\end{tabular}
\end{center}

The ratio is $N_d/N_s=1.997$: shallow to deep is one to two. The root-mean-square (rms) misfit in $\ln n$ is 0.019\,\%, smaller than the merging error of part (b) because the free parameters absorb part of that error.

One level is not enough. Its best fit, with $E=104$ meV between the true levels, leaves an rms misfit of about 16\,\%. The data therefore show two ionization steps, but not the small splitting of the second.

\section*{(d) Scatter and temperature range}

Let $\varepsilon$ be the vector of independent errors in $\ln n$, with standard deviation $\sigma=0.01$. Let $J$ be the matrix of derivatives from (\ref{jac}), with $\ln N_s$ and $\ln N_d$ among the parameters $x$. Near the minimum, least squares requires $J^{\mathsf T}(J\,\delta x-\varepsilon)=0$, so $\delta x=(J^{\mathsf T}J)^{-1}J^{\mathsf T}\varepsilon$. Since $\langle\varepsilon\varepsilon^{\mathsf T}\rangle=\sigma^2\mathbf 1$, the covariance of $x$ is $\sigma^2(J^{\mathsf T}J)^{-1}$. For $\ln(N_d/N_s)=c^{\mathsf T}x$, where $c$ has entries $+1$ for $\ln N_d$, $-1$ for $\ln N_s$ and zero otherwise,
\begin{equation}
\mathrm{var}\,\ln\frac{N_d}{N_s}=\sigma^2\,c^{\mathsf T}(J^{\mathsf T}J)^{-1}c .
\end{equation}
This gives a standard deviation of 0.011. Fits to 150 synthetic data sets with 1\,\% scatter give 0.010, and a mean ratio of 1.992 with standard deviation 0.021. The mean reduced chi-square, with $40-5=35$ degrees of freedom, is 1.01. At this scatter the two-level model is statistically adequate although the data contain three levels.

Now take 40 points between 200 and 700 K with the same scatter. The linear estimate for $\ln(N_d/N_s)$ rises to 6.1. So large a value lies outside the linear range and is no usable error bar. Fits with the ratio held fixed show what the data allow: at 0.3, 1, 2 and 3 the rms misfit to data without scatter stays below 0.2\,\%, so 1\,\% scatter leaves the ratio undetermined over a factor of ten as long as $E_s$ is free. These fits move $E_s$ well away from 81 meV, to about 63 meV at ratio 1 and far lower at 0.3. Much larger ratios fit worse, because $N_A$ cannot be negative: at 6 the misfit is 0.8\,\%. The reason is visible in the shallow-level part of the neutrality equation:
\[
N_sf_s-N_A=(N_s-N_A)-N_s(1-f_s).
\]
Adding the same density to $N_s$ and $N_A$ leaves the first bracket unchanged. The second term could tell the difference: with $f_h=0.903$ at 200 K and 0.976 at 300 K it is $9.7\times10^{14}$ and $2.4\times10^{14}\ \mathrm{cm^{-3}}$, or 8\,\% and 1\,\% of $n$. But a lower $E_s$ offsets most of its change. By (\ref{f}), at fixed $n$, doubling $N_s$ and lowering $E_s$ by 13 meV leaves this term nearly unchanged at 200 K and changes it at 300 K by only about 0.2\,\% of $n$. The freeze-out data break this near-degeneracy, since by (\ref{low}) they depend on $N_s/N_A$ rather than on the difference.

\section*{(e) What the ratio does and does not prove}

Let $k_1$ and $k_2$ hold fractions $w_1$ and $w_2=1-w_1$ of $N_k$. Expand about the weighted mean $\bar E=w_1E_{k1}+w_2E_{k2}$. The linear term again cancels, and the quadratic term contains the variance
\[
w_1(E_{k1}-\bar E)^2+w_2(E_{k2}-\bar E)^2=w_1w_2(E_{k2}-E_{k1})^2
\]
in place of $s^2$. To leading order the data therefore contain the sum $N_{k1}+N_{k2}$ and a mean energy, not the two populations separately. Fits to data without scatter confirm this:

\begin{center}
\begin{tabular}{lcc}
$N_h:N_{k1}:N_{k2}$ & $N_d/N_s$ & $E_d$ (meV)\\
\hline
$1:1:1$ & 1.997 & 140.0\\
$1:0.5:1.5$ & 1.998 & 141.0\\
$1:1.5:0.5$ & 1.998 & 139.0\\
$1.5:0.75:0.75$ & 0.998 & 140.0\\
\end{tabular}
\end{center}

A ratio of two is compatible with equal populations but does not prove them. It does test the $h$ population against the sum of the other two, as the last row shows. The 1 meV shifts of $E_d$ could reveal unequal $k$ populations only if the level energies were known independently to better than that and the model were equally accurate. With 1\,\% scatter the linear estimate of the statistical error of $E_d$ is already about 0.5 meV.

The splitting matters through $(s/kT)^2$. Keep the mean at 140 meV and the three populations equal, and widen it:

\begin{center}
\begin{tabular}{ccc}
$E_{k2}-E_{k1}$ (meV) & $N_d/N_s$ & rms misfit (\%)\\
\hline
4 & 1.997 & 0.019\\
10 & 1.983 & 0.118\\
20 & 1.929 & 0.455\\
40 & 1.612 & 1.55\\
60 & 0.912 & 2.22\\
\end{tabular}
\end{center}

From 4 to 10 meV the misfit grows by a factor 6.2, as the quadratic law predicts: $(10/4)^2=6.25$. At 20 meV the ratio is still within 4\,\% of two. At 60 meV, with $k$ levels at 110 and 170 meV, the one-to-two result is lost. The fitted energies, 91 and 155 meV, suggest that the 110 meV level is then shared between the two fitted levels.

\section*{(f) Neglected effects and the real layer}

Each effect in the table was put into the three-level data separately, and the simple two-level model was fitted without knowledge of it. No scatter was added.

\begin{center}
\begin{tabular}{lccc}
effect in the data & $N_d/N_s$ & $E_s,\ E_d$ (meV) & rms (\%)\\
\hline
Hall factor & 2.34 & 82.6, 143.9 & 1.4\\
valley-orbit states & 2.27 & 76.1, 137.1 & 1.8\\
$N_c$ doubled & 1.62 & 76.4, 130.8 & 2.4\\
Coulomb lowering & 1.92 & 78.3, 136.5 & 0.25\\
\end{tabular}
\end{center}

\emph{Hall factor.} A Hall measurement yields $n/r_H$, not $n$. Here $r_H$ falls from 1.2 at 70 K to 1.0 at 700 K, linearly in $\ln T$, an assumed drift. It raises the ratio by 17\,\%; the opposite drift, from 1.0 at 70 K to 1.2 at 700 K, lowers it by 9\,\%.

\emph{Valley-orbit states.} The donor ground state has excited partners formed from the same three valleys. With four such states (spin included) at an energy $\Delta$ above the ground state, $g=2$ becomes $2+4e^{-\Delta/kT}$. Rough splittings of 13 meV for $h$ and 60 meV for the $k$ sites raise the ratio by 13\,\%. Using these degeneracies in the fit as well restores 1.996, so the bias comes from the omitted states.

\emph{Band density.} By (\ref{f}), doubling $N_c$ is equivalent to lowering each $E_i$ by $kT\ln2$: 4 meV at 70 K and 11 meV at 180 K. A constant energy cannot follow this change, and the fitted ratio falls by 19\,\%. An uncertainty of this size is realistic for 6H-SiC. Band calculations place the minima on the line ML, away from M, with only a low barrier at M. Counting them as three valleys or as six changes $N_c$ by a factor two, and the true band, which is not parabolic there, need not match either count and can give an $N_c$ that varies with temperature differently from $T^{3/2}$.

\emph{Coulomb lowering.} Ionized impurities reduce the ionization energies. The estimate $e^2N_{\rm ion}^{1/3}/(4\pi\epsilon_0\epsilon_r)$, with $N_{\rm ion}=n+2N_A$ and $\epsilon_r=10$, gives 2.3 meV at 70 K and 4.6 meV at 700 K. The ratio changes by 4\,\%, with a misfit that 1\,\% scatter would hide. The prefactor of the estimate is rough; twice this lowering changes the ratio by 8\,\%.

\emph{Donor overlap.} The mean donor spacing is $R=32$ nm and the $h$-donor decay length is $a=\hbar/\sqrt{2mE_h}=0.82$ nm. The factor $e^{-2R/a}\sim10^{-34}$ makes tunnelling between donors at the mean spacing negligible beside the thermal factor $e^{-E_h/kT}\sim10^{-6}$ at 70 K. The mass depends on direction: a light mass of $0.24\,m_e$ would give $a=1.4$ nm and a factor $\sim10^{-20}$, still negligible. Close pairs are not covered by this estimate.

The chosen doping is that of a lightly doped epitaxial layer; compensation varies with growth. In such a layer the assumptions of unit Hall factor and twofold donor degeneracy fail, and each failure can move the ratio by more than ten per cent, far beyond the 1\,\% statistical error of part (d). A measured ratio near two supports $N_h:(N_{k1}+N_{k2})=1:2$, to within the 4 to 8\,\% shift from Coulomb lowering, when the Hall factor, $N_c$ and the donor degeneracies are known, the data reach from freeze-out to the plateau, and $N_A$ is well below $N_h$. At 1\,\% scatter the linear error of $\ln(N_d/N_s)$ is 0.011 for $N_A=0.2N_h$, 0.03 for $0.5N_h$ and 0.09 for $0.8N_h$. The last condition matters most beyond $N_h$ because, for $N_A>N_h$, the $h$ donors stay more than 90\,\% ionized from 70 to 700 K and the data contain mainly the difference $N_h-N_A$. With $N_A=1.2\times10^{16}\ \mathrm{cm^{-3}}$, for example, two-level models with the ratio held at 1, 2 or 4 all fit data without scatter to an rms misfit below 0.3\,\%.

\section*{Table of computed values}
\begin{verbatim}
site densities h, k1, k2 (cm^-3): 1.0e+16 1.0e+16 1.0e+16
site energies h, k1, k2 (meV): 81 138 142
acceptor density: 2.0e+15 cm^-3
band mass 0.70 m_e, valleys 3, Nc(300 K) 4.409e+19 cm^-3
temperatures: 40 from 70 to 700 K
T 70 K: n 1.4513e+13 cm^-3, two-level fit -0.036 %, f(h,k1,k2) 0.201 1.99e-05 1.02e-05
T 100 K: n 8.7416e+14 cm^-3, two-level fit +0.015 %, f(h,k1,k2) 0.287 0.000538 0.000338
T 150 K: n 5.7361e+15 cm^-3, two-level fit -0.002 %, f(h,k1,k2) 0.721 0.0304 0.0225
T 200 K: n 1.1707e+16 cm^-3, two-level fit -0.023 %, f(h,k1,k2) 0.903 0.255 0.213
T 300 K: n 2.3840e+16 cm^-3, two-level fit +0.025 %, f(h,k1,k2) 0.976 0.816 0.792
T 500 K: n 2.7665e+16 cm^-3, two-level fit -0.011 %, f(h,k1,k2) 0.996 0.986 0.984
T 700 K: n 2.7914e+16 cm^-3, two-level fit -0.012 %, f(h,k1,k2) 0.999 0.997 0.996
largest Boltzmann error in n: 0.0047 %
largest merging change in n: +0.108 % at 180 K, formula +0.108 %
two-level fit, no scatter: ratio 1.997, E 81.0 and 140.0 meV, rms 0.019 %
fitted densities: shallow 1.0007e+16, deep 1.9986e+16, acceptors 1.9959e+15 cm^-3
one-level fit: E 103.8 meV, rms 15.7 %
scatter 1 %, 150 runs: ratio mean 1.992, median 1.993, standard deviation 0.021
mean reduced chi-square: 1.012
error of ln(ratio): runs 0.0103, linear estimate 0.0114, only 200 to 700 K 6.142
populations 1 : 0.5 : 1.5: ratio 1.998, E 81.0 and 141.0 meV, rms 0.014 %
populations 1 : 1.5 : 0.5: ratio 1.998, E 81.0 and 139.0 meV, rms 0.014 %
populations 1.5 : 0.75 : 0.75: ratio 0.998, E 81.0 and 140.0 meV, rms 0.010 %
k1-k2 splitting 10 meV: ratio 1.983, E 81.1 and 139.9 meV, rms 0.118 %
k1-k2 splitting 20 meV: ratio 1.929, E 81.6 and 139.7 meV, rms 0.455 %
k1-k2 splitting 40 meV: ratio 1.612, E 84.9 and 140.9 meV, rms 1.550 %
k1-k2 splitting 60 meV: ratio 0.912, E 90.6 and 154.6 meV, rms 2.224 %
neglected Hall factor 1.2 to 1.0: ratio 2.339, E 82.6 and 143.9 meV, rms 1.375 %
neglected valley-orbit states: ratio 2.266, E 76.1 and 137.1 meV, rms 1.827 %
neglected band density doubled: ratio 1.615, E 76.4 and 130.8 meV, rms 2.422 %
neglected Coulomb lowering: ratio 1.922, E 78.3 and 136.5 meV, rms 0.253 %
valley-orbit states also in the fit: ratio 1.996, E 81.0 and 140.0 meV, rms 0.020 %
Coulomb lowering: 2.29 meV at 70 K, 4.57 meV at 700 K
donor spacing 32.2 nm, h-donor decay length 0.82 nm, overlap exp(-2R/a) 7.9e-35
\end{verbatim}
